\section{Curie temperature of the p--d Zener model}

In the p--d Zener model, carriers couple distant Mn spins and set the Curie temperature through their spin response:
\begin{equation}
k_BT_C=\frac{x_{\rm eff}N_0\,S(S+1)\,\beta^2A_F\,\rho_s}{12}-k_BT_{AF}. \label{main}
\end{equation}
This page derives the formula twice, first from a free energy and then from pair interactions, and applies it to a gated channel of (In,Mn)As type.

\subsection{Model and conventions}

Spins are measured in units of $\hbar$. The exchange Hamiltonian is
\begin{equation}
H_{\rm ex}=-\beta\sum_i \mathbf S_i\cdot\mathbf s(\mathbf R_i), \label{hex}
\end{equation}
where $\mathbf S_i$ is a Mn spin of length $S$ and $\mathbf s(\mathbf r)$ is the carrier spin density. The constant $\beta$ has the dimension of energy times volume. The other symbols are as follows.
\begin{itemize}
\item $N_0$ is the density of cation sites, and $n=x_{\rm eff}N_0$ is the density of Mn spins free to align. We abbreviate $X=S(S+1)$.
\item The holes are modelled as spin-1/2 carriers in a parabolic band of isotropic mass $m^*$, without spin--orbit coupling.
\item $\rho_s=\partial p/\partial\mu$ is the thermodynamic density of states of noninteracting carriers of density $p$, \emph{summed over both spins}. With a density of states per spin, the 12 in (\ref{main}) becomes 6.
\item $A_F$ is the factor by which carrier--carrier interactions multiply the uniform static spin response.
\item $T_{AF}\ge 0$ describes short-range antiferromagnetic coupling between Mn spins. Without carriers, a field energy $-bS_z$ per spin produces $\langle S_z\rangle=Xb/[3k_B(T+T_{AF})]$ to first order in $b$.
\end{itemize}
$T_C$ denotes the temperature at which the unmagnetised state becomes unstable on cooling. We consider order that is uniform in a bulk layer, or uniform in the plane of a well.

\subsection{Route 1: minimising the free energy}

\textbf{Step 1: the carriers.} Let every Mn spin have the mean value $M=\langle S_z\rangle$. In mean field, (\ref{hex}) becomes $-\Delta s_z$ for each carrier, with
\begin{equation}
\Delta=\beta nM .
\end{equation}
The two spin states move by $\mp\Delta/2$. At fixed $p$ the chemical potential has no term linear in $\Delta$, because reversing $\Delta$ exchanges the two spin states. Noninteracting carriers therefore acquire $p_\uparrow-p_\downarrow=\rho_s\Delta/2$. Half of this difference is the spin density, and interactions multiply it by $A_F$:
\begin{equation}
s=\frac{A_F\rho_s\Delta}{4}.
\end{equation}
Since $\partial F_c/\partial\Delta=-s$, integration gives the carrier free energy per volume,
\begin{equation}
F_c(\Delta)=F_c(0)-\frac{A_F\rho_s}{8}\,\Delta^2+O(\Delta^4). \label{fc}
\end{equation}

\textbf{Step 2: the Mn spins.} The free energy at prescribed $M$ satisfies $\partial f/\partial M=b$ per spin. Inverting the linear response stated above gives
\begin{equation}
f(M)=f(0)+\frac{3k_B(T+T_{AF})}{2X}M^2+O(M^4). \label{fmn}
\end{equation}

\textbf{Step 3: the Ginzburg--Landau form.} Adding $n f$ and $F_c$ gives $F(M)=F(0)+aM^2+uM^4+\dots$ with
\begin{equation}
a=\frac{3n\,k_B(T+T_{AF})}{2X}-\frac{A_F\rho_s\beta^2n^2}{8}. \label{a}
\end{equation}
For $u>0$ the minimum lies at $M=0$ when $a>0$ and at $M^2=-a/(2u)$ when $a$ is slightly negative. Setting $a=0$ and multiplying by $2X/(3n)$ yields (\ref{main}). The sign of $\beta$ drops out because $\Delta$ enters squared.

\textbf{Step 4: the sign of $u$.} Let the Mn spins follow the Brillouin function with $T$ replaced by $T+T_{AF}$, and let noninteracting carriers fill a bulk parabolic band at temperatures far below the Fermi temperature. Expanding both free energies to fourth order gives
\begin{equation}
u=\frac{9(2X+1)}{40X^3}\,n k_B(T+T_{AF})+\frac{p\,(\beta n)^4}{256\,E_F^3}.
\end{equation}
Both terms are positive, so in this case the order grows continuously from zero below $T_C$.

\textbf{Step 5: a one-subband well.} Let the carriers occupy one subband whose real normalised envelope $\varphi(z)$ is held fixed, and let the Mn density $n$ be uniform across the well. The magnetisation may now depend on $z$, so the splitting is $\Delta=\beta n\int\varphi^2M\,dz$. With the sheet density of states $\rho_\parallel$, the quadratic free energy per area is
\begin{equation}
\frac{3n k_B(T+T_{AF})}{2X}\int M^2dz-\frac{A_F\rho_\parallel\beta^2n^2}{8}\left(\int\varphi^2M\,dz\right)^2 .
\end{equation}
By the Cauchy--Schwarz inequality, the squared overlap is at most $\int\varphi^4dz\int M^2dz$, with equality for $M\propto\varphi^2$. That profile becomes unstable first on cooling, at
\begin{equation}
k_BT_C=\frac{nX\beta^2A_F\rho_\parallel}{12}\int\varphi^4dz-k_BT_{AF}. \label{well}
\end{equation}
Thus $\rho_s$ in (\ref{main}) is replaced by $\rho_\parallel\int\varphi^4dz$. For hard walls a distance $L$ apart, $\varphi^2=(2/L)\sin^2(\pi z/L)$ and $\int\varphi^4dz=3/(2L)$. Forcing $M$ to be constant across the well would give $1/L$ instead, and hence a lower $T_C$.

\subsection{Route 2: summing the pair interactions}

This route starts again from (\ref{hex}). It finds the interaction between two Mn spins and then the molecular field on one of them.

\textbf{Step 1: the carrier response.} A perturbation $-h(\mathbf r)s_z(\mathbf r)$ acts on the two spin states as the potentials $\mp h/2$. First-order perturbation theory gives a spin density $K(\mathbf q)h(\mathbf q)$, where for noninteracting carriers in $d$ dimensions
\begin{equation}
K(\mathbf q)=\frac12\int\!\frac{d^dk}{(2\pi)^d}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}} .
\end{equation}
After relabelling, the two terms in the numerator contribute equally as principal values. In real space,
\begin{equation}
K(\mathbf r)=\int\!\frac{d^dk}{(2\pi)^d}f_{\mathbf k}e^{-i\mathbf k\cdot\mathbf r}\;{\rm P}\!\!\int\!\frac{d^dk'}{(2\pi)^d}\frac{e^{i\mathbf k'\cdot\mathbf r}}{\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k}} . \label{kr}
\end{equation}

\textbf{Step 2: the pair interaction.} Spin $i$ acts on the carriers as a field $\beta\mathbf S_i$ at $\mathbf R_i$. The second-order energy is $-\frac12\beta^2\sum_{ij}K(\mathbf R_{ij})\,\mathbf S_i\cdot\mathbf S_j$. Each pair occurs twice in this sum, and the terms $i=j$ are constants. Every pair therefore contributes
\begin{equation}
H_{ij}=-J(\mathbf R_{ij})\,\mathbf S_i\cdot\mathbf S_j,\qquad J(\mathbf r)=\beta^2K(\mathbf r).
\end{equation}
This is the RKKY interaction.

\textbf{Step 3: bulk carriers at zero carrier temperature.} In three dimensions the principal-value integral equals $m^*\cos(kr)/(2\pi\hbar^2r)$. The angular integral over $\mathbf k$ then leaves
\begin{equation}
K(r)=\frac{m^*}{4\pi^3\hbar^2r^2}\int_0^{k_F}\!k\sin(kr)\cos(kr)\,dk
=\frac{m^*\,[\sin w-w\cos w]}{32\pi^3\hbar^2r^4},
\end{equation}
with $w=2k_Fr$. The integral of this function over a sphere of radius $R$ is
\begin{equation}
\int_0^R4\pi r^2K\,dr=\frac{m^*k_F}{4\pi^2\hbar^2}\left[1-\frac{\sin(2k_FR)}{2k_FR}\right]. \label{sphere}
\end{equation}
For $R\to\infty$ the bracket tends to 1. The prefactor is $\rho_s/4$, since a bulk parabolic band has $\rho_s=m^*k_F/(\pi^2\hbar^2)$. When you sum the interaction numerically, watch the cut-off: stopping at $2k_FR=3\pi/2$ overestimates the integral by the fraction $2/(3\pi)$, which is 0.212.

\textbf{Step 4: the molecular field.} Let the Mn positions be uncorrelated and replace each neighbour by its mean spin $M$. Averaging over positions turns the sum over neighbours into $n\int d^3r$. Carrier interactions multiply the integrated response by $A_F$, by the definition of that factor. The carrier-mediated field energy per unit spin is then
\begin{equation}
b=n\beta^2\frac{A_F\rho_s}{4}M .
\end{equation}
The short-range coupling adds $-3k_BT_{AF}M/X$, which reproduces the response used to define $T_{AF}$. A free spin has $\langle S_z^2\rangle=X/3$ in zero field, so its linear response is $M=Xb_{\rm tot}/(3k_BT)$. A nonzero $M$ first becomes possible when
\begin{equation}
k_BT_C=\frac X3\,n\beta^2\frac{A_F\rho_s}{4}-k_BT_{AF},
\end{equation}
which is (\ref{main}). The combination $\beta^2A_F\rho_s/4$ is the $q=0$ Fourier component of the pair interaction.

\textbf{Step 5: the one-subband well.} The pair coupling is now $\beta^2\varphi^2(z_i)\varphi^2(z_j)K_\parallel(r)$, where $r$ is the in-plane distance. In two dimensions the principal-value integral in (\ref{kr}) is $-m^*Y_0(kr)/(2\hbar^2)$, and at zero carrier temperature
\begin{equation}
K_\parallel(r)=-\frac{m^*k_F^2}{8\pi\hbar^2}\,[J_0Y_0+J_1Y_1](k_Fr).
\end{equation}
To integrate over the plane, use
\begin{equation}
\int x(J_0Y_0+J_1Y_1)dx=x^2(J_0Y_0+J_1Y_1)-\frac x2(J_0Y_1+J_1Y_0).
\end{equation}
The right side falls from $1/\pi$ at $x=0$ to zero at infinity. Hence $\int K_\parallel d^2r=m^*/(4\pi\hbar^2)$, which is $\rho_\parallel/4$ and does not contain $k_F$. The molecular-field equation becomes
\begin{equation}
k_B(T+T_{AF})M(z)=\frac{nX\beta^2A_F\rho_\parallel}{12}\,\varphi^2(z)\int\varphi^2(z')M(z')dz'.
\end{equation}
Its nonzero solution is $M\propto\varphi^2$, and inserting it gives (\ref{well}).

\subsection{How $T_C$ depends on carrier density}

\textbf{Bulk layer.} With $k_F=(3\pi^2p)^{1/3}$ and temperatures far below the Fermi temperature,
\begin{equation}
T_C+T_{AF}\propto x_{\rm eff}\,m^*p^{1/3}
\end{equation}
at fixed $N_0$, $\beta$, $S$ and $A_F$. Doubling $p$ multiplies the left side by 1.26.

\textbf{One-subband well.} Here $\rho_\parallel=m^*/(\pi\hbar^2)$ at low temperature. For hard walls, (\ref{well}) gives $T_C=T_\parallel-T_{AF}$ with
\begin{equation}
k_BT_\parallel=\frac{nX\beta^2A_F\,m^*}{8\pi\hbar^2L}.
\end{equation}
The sheet density $p_\parallel$ has dropped out, and the carrier term varies as $m^*/L$.

When a gate depletes the channel, the carriers cease to be degenerate. The density in a parabolic subband is $p_\parallel=(m^*k_BT/\pi\hbar^2)\ln(1+e^{\mu/k_BT})$, with $\mu$ measured from the subband edge. Differentiating with respect to $\mu$ and eliminating $\mu$ gives
\begin{equation}
\rho_\parallel(T)=\frac{m^*}{\pi\hbar^2}\left[1-\exp\!\left(-\frac{\pi\hbar^2p_\parallel}{m^*k_BT}\right)\right].
\end{equation}
With $A_F$ held constant, the Curie temperature solves
\begin{equation}
T_C+T_{AF}=T_\parallel\left[1-\exp\!\left(-\frac{\pi\hbar^2p_\parallel}{m^*k_BT_C}\right)\right]. \label{gate}
\end{equation}
The left side rises with $T_C$ while the right side falls, so there is at most one solution. The right side grows with $p_\parallel$, so $T_C$ rises with density towards $T_\parallel-T_{AF}$.

\subsection{Worked example: a gated model channel}

All material and well parameters here are assumed: $S=2.5$, $x_{\rm eff}=0.05$, $N_0=18$ nm$^{-3}$, $|\beta|N_0=1$ eV, $m^*=0.4\,m_e$, $A_F=1.2$, $T_{AF}=2$ K and hard walls with $L=5$ nm. The results therefore belong to this model channel.

The well has $T_\parallel=14.1$ K, so its high-density limit is $T_C=12.1$ K. Equation (\ref{gate}) gives the following values at three chosen sheet densities.

\begin{center}
\begin{tabular}{cc}
$p_\parallel$ (nm$^{-2}$) & $T_C$ (K)\\ \hline
0.001 & 6.94\\
0.003 & 10.3\\
0.03 & 12.1
\end{tabular}
\end{center}

At the highest density the Fermi energy is 18.0 meV, while the second subband starts 113 meV above the first. The distance from the Fermi energy to the second subband exceeds $50\,k_BT_\parallel$, so at $T_C<T_\parallel$ the thermal occupation of each state in the second subband is below $e^{-50}$.

For comparison, a bulk layer with the same assumed exchange parameters and a chosen hole density of 0.1 nm$^{-3}$ has $T_C=19.5$ K. Its thermal energy at $T_C$ is below one fiftieth of its Fermi energy of 196 meV, consistent with the degenerate formula.

\subsection{What each route assumes}

\textbf{Both routes} use mean-field theory for the Mn spins and linear response for the carriers. Both describe short-range Mn coupling by the local parameter $T_{AF}$, and both take the order to be uniform in the bulk or in the plane of the well.

\textbf{Route 1} treats the Mn spins as a continuous magnetisation. It needs the uniform carrier response, but not the distance dependence of the pair interaction. Its quadratic term locates the instability. Calling the transition continuous also requires $u>0$, which Step 4 shows for degenerate noninteracting bulk carriers.

\textbf{Route 2} assumes uncorrelated Mn positions and a pair interaction of second order in $\beta$. Its closed forms for $K(r)$ further assume noninteracting carriers in a parabolic band, without scattering and at zero carrier temperature. The linear molecular-field equation finds the instability but does not determine the sign of $u$.

The routes meet because the uniform response $A_F\rho_s/4$ is also the space integral of the nonlocal response. Route 1 takes it from the spin splitting of the whole band, and Route 2 assembles it from the fields of individual Mn spins.